# The Hiller-Sucher-Feinberg identity and Gaussian convergence of the hydrogen contact density: a numerical check

```python
# Hiller-Sucher-Feinberg (HSF) identity, Hartree atomic units.
# For an eigenstate: <delta(r1)> = D = <dV/dr - L^2/r^3>/(2 pi), r = |r1|, L about r1 = 0.
# For any phi, R = (H-E) phi: 2 pi (D - |phi(0)|^2) = -2 <R|(d/dr + 1/r) phi>.
# Hydrogen (Z=1), even-tempered Gaussians exp(-alpha r^2), ratio beta, a = alpha_max^(-1/2).
# For small a, apart from a small floor that beta and alpha_min set and that stays as a -> 0:
# rel. direct error -> -2 f(0) a, rel. HSF error -> -4 (int f dx) a^2,
# energy error -> (1/pi)(1/2 int |grad f|^2) a^3, where f is the part of the missing
# tight-Gaussian tail of -r that is gradient-orthogonal to the retained Gaussians.
import numpy as np, sympy as sp, mpmath as mp
from numpy.polynomial.legendre import leggauss
from scipy.linalg import eigh
from scipy.optimize import minimize
from scipy.integrate import quad
from scipy.constants import physical_constants
from sympy.physics.hydrogen import R_nl
pi = np.pi

def gauss(n, edges):
    x, w = leggauss(n)
    lo, hi = np.array(edges[:-1])[:, None], np.array(edges[1:])[:, None]
    return (lo + (hi - lo) * (x + 1) / 2).ravel(), ((hi - lo) * w / 2).ravel()

# commutator [d_r, T] in Cartesian form
x, y, z = sp.symbols('x y z', real=True)
rad = sp.sqrt(x**2 + y**2 + z**2)
F = (1 + y + x * z) * sp.exp(-x**2 - 2 * y**2 - z**2 / 2)
dr = lambda g: (x * g.diff(x) + y * g.diff(y) + z * g.diff(z)) / rad
T = lambda g: -(g.diff(x, 2) + g.diff(y, 2) + g.diff(z, 2)) / 2
rot = lambda g, p, q: p * g.diff(q) - q * g.diff(p)
L2 = lambda g: -sum(rot(rot(g, p, q), p, q) for p, q in ((x, y), (y, z), (z, x)))
point = {x: 0.3, y: -0.5, z: 0.8}
lhs = float((dr(T(F)) - T(dr(F))).subs(point))
rhs = float((dr(F) / rad**2 - L2(F) / rad**3).subs(point))
assert abs(lhs - rhs) < 1e-10 and abs(lhs) > 1e-3

# hydrogenic states, Z = 2
rs = sp.symbols('r', positive=True)
for n, l in ((1, 0), (2, 0), (3, 0), (2, 1), (3, 1), (3, 2)):
    R = R_nl(n, l, rs, 2)
    D = sp.integrate(sp.expand(R**2 * (2 - l * (l + 1) / rs)), (rs, 0, sp.oo)) / (2 * sp.pi)
    assert abs(float(D - sp.limit(R**2, rs, 0) / (4 * sp.pi))) < 1e-12

r, wr = gauss(16, np.concatenate(([0.0], np.geomspace(1e-6, 60, 90))))
vol = 4 * pi * r**2 * wr
psi = np.exp(-r) / np.sqrt(pi)
rho0 = np.exp(-0.0)**2 / np.sum(vol * np.exp(-2 * r))
bohr_A = physical_constants['Bohr radius'][0] * 1e10
print(f"H 1s contact density = {rho0:.8f} bohr^-3 = {rho0/bohr_A**3:.6f} Angstrom^-3")

# hydrogen 1s density at distance d from the nucleus; s: to nucleus, q: to the point
d = 0.7
s, ws = gauss(60, [0, d, 4, 40]); t, wt = gauss(40, [0, 1])
s, ws = s[:, None], ws[:, None]
lo, hi = np.log(abs(d - s)), np.log(d + s)
q = np.exp(lo + (hi - lo) * t)
w = ws * wt * (hi - lo) * q * 2 * pi * q * s / d * np.exp(-2 * s) / pi
sin2 = ((d + s)**2 - q**2) * (q**2 - (d - s)**2) / (4 * q**2 * d**2)
force = np.sum(w * (q**2 + s**2 - d**2) / (2 * q * s**3))
ang = np.sum(w * d**2 * sin2 / (q * s**2))
assert abs((force - ang) / (2 * pi) - np.exp(-2 * d) / pi) < 1e-8
print(f"off-centre d = {d} bohr: <dV/dr> = {force:.7f}, <L^2/r^3> = {ang:.7f} a.u.")
print(f"  HSF {(force-ang)/(2*pi):.8f}, direct {np.exp(-2*d)/pi:.8f} bohr^-3")

# Hooke's atom, omega = 1/2: psi = (1+u/2) exp(-(r1^2+r2^2)/4), u = r12
rel = (1 + rs / 2) * sp.exp(-rs**2 / 8)
assert sp.simplify(-sp.diff(rs * rel, rs, 2) / rs + (rs**2 / 16 + 1 / rs - sp.Rational(5, 4)) * rel) == 0
big, wb = gauss(80, [0, 9]); tt, wtt = gauss(150, [0, 1])
big, wb, tt, wtt = big[:, None, None], wb[:, None, None], tt[None, :, None], wtt[None, :, None]
norm = trap = ee = angH = 0.0
for r1, r2 in ((big + 0 * tt, big * tt), (big * tt, big + 0 * tt)):
    lo, hi = np.log(abs(r1 - r2)), np.log(r1 + r2)
    u = np.exp(lo + (hi - lo) * t)
    w = wb * wtt * big * wt * (hi - lo) * u * 8 * pi**2 * r1 * r2 * u * np.exp(-(r1**2 + r2**2) / 2)
    p2 = (1 + u / 2)**2
    sin2 = ((r1 + r2)**2 - u**2) * (u**2 - (r1 - r2)**2) / (4 * r1**2 * r2**2)
    norm += np.sum(w * p2); trap += np.sum(w * p2 * r1 / 4)
    ee += np.sum(-w * p2 * (r1**2 + u**2 - r2**2) / (2 * r1 * u**3))
    angH += np.sum(w * 0.25 * r2**2 * sin2 / (u**2 * r1))
hooke_direct = np.sum(vol * (1 + r / 2)**2 * np.exp(-r**2 / 2)) / norm
hooke_hsf = (trap + ee - angH) / norm / (2 * pi)
assert abs(hooke_hsf / hooke_direct - 1) < 1e-6
print(f"Hooke omega=1/2: trap {trap/norm:.7f}, e-e {ee/norm:.7f}, L^2/r^3 {angH/norm:.7f} a.u.")
print(f"  <delta(r1)>: HSF {hooke_hsf:.8f}, direct {hooke_direct:.8f} bohr^-3")

# defect formula, radial functions times Y_lm, arbitrary E
for l, fs in ((0, sp.exp(-rs**2) + sp.exp(-3 * rs**2) / 2), (1, rs * sp.exp(-rs**2))):
    res = -sp.diff(rs * fs, rs, 2) / (2 * rs) + (l * (l + 1) / (2 * rs**2) - 1 / rs + 0.37) * fs
    left = np.sum(wr * sp.lambdify(rs, fs**2 * (1 - l * (l + 1) / rs))(r)) - float(fs.subs(rs, 0))**2 / 2
    right = -2 * np.sum(wr * sp.lambdify(rs, rs**2 * res * (sp.diff(fs, rs) + fs / rs))(r))
    assert abs(left - right) < 1e-8 and abs(left) > 1e-3

def errors(phi, dphi, phi0):
    """energy error, relative direct error, relative HSF error, by radial quadrature"""
    N = np.sum(vol * phi**2)
    return (np.sum(vol * (dphi**2 / 2 - phi**2 / r)) / N + 0.5, phi0**2 / N / rho0 - 1,
            np.sum(vol * phi**2 / r**2) / N / (2 * pi) / rho0 - 1)

eps = 0.01
e = errors(np.exp(-(1 + eps) * r), -(1 + eps) * np.exp(-(1 + eps) * r), 1.0)
assert abs(e[0] / eps**2 - 0.5) < 1e-5 and abs(e[1] / eps - 3) < 0.05 and abs(e[2] / eps - 2) < 0.05
print(f"scaled 1s zeta={1+eps}: dE {e[0]:.3e} Eh, rel direct {e[1]:.5f}, rel HSF {e[2]:.5f}")
a1 = 8 / (9 * pi)
e = errors(np.exp(-a1 * r**2), -2 * a1 * r * np.exp(-a1 * r**2), 1.0)
assert abs((1 + e[1]) * rho0 - (2 * a1 / pi)**1.5) < 1e-9 and abs((1 + e[2]) * rho0 - 2 * a1 / pi) < 1e-9
assert abs(e[0] - 0.5 + 4 / (3 * pi)) < 1e-9
print(f"one Gaussian alpha={a1:.6f} bohr^-2: E {e[0]-0.5:.6f} Eh")
print(f"  direct {(1+e[1])*rho0:.6f}, HSF {(1+e[2])*rho0:.6f} bohr^-3")
eta, spikes = 0.1, []
for al in (1e2, 1e4, 1e6):
    g = eta * np.exp(-al * r**2)
    spikes.append(errors(psi + g, -psi - 2 * al * r * g, pi**-0.5 + eta))
    print(f"spike eta={eta} bohr^-1.5, alpha={al:.0e} bohr^-2: dE {spikes[-1][0]:.2e} Eh,"
          f" direct {spikes[-1][1]:.4f}, HSF {spikes[-1][2]:.2e}")
assert spikes[2][0] < 1e-4 and spikes[2][1] > 0.38 and abs(spikes[2][2]) < 2e-3

# Gaussian transform of exp(-r)
tr = quad(lambda v: np.exp(-v / 2 - np.exp(-v) / 4 - np.exp(v) * 0.64), -8, 8)[0] / (2 * np.sqrt(pi))
assert abs(tr - np.exp(-0.8)) < 1e-8

mp.mp.dps = 50
def chol(A):
    L = []
    for i in range(len(A)):
        row = []
        for j in range(i):
            row.append((A[i][j] - mp.fdot(row, L[j][:j])) / L[j][j])
        row.append(mp.sqrt(A[i][i] - mp.fdot(row, row)))
        L.append(row)
    return L
def solve(L, b):
    n = len(b); v = []
    for i in range(n):
        v.append((b[i] - mp.fdot(L[i][:i], v)) / L[i][i])
    for i in reversed(range(n)):
        v[i] = (v[i] - mp.fdot([L[k][i] for k in range(i + 1, n)], v[i + 1:])) / L[i][i]
    return v
def ovl(a, b):
    c = mp.pi / (a + b)
    return c * mp.sqrt(c)
kin = lambda a, b: 3 * a * b / (a + b) * ovl(a, b)

# scale-free model, beta = 2
two = mp.mpf(2); h = mp.log(two); M = 60
kept = [two**(-k) for k in range(M)]; tail = [two**k for k in range(1, M + 1)]
uc = [h / (2 * mp.sqrt(mp.pi * a)) for a in tail]
Kkt = [[kin(a, b) for b in tail] for a in kept]
Ktt = [[kin(a, b) for b in tail] for a in tail]
rhsv = [mp.fdot(row, uc) for row in Kkt]
c = solve(chol([[kin(a, b) for b in kept[:i + 1]] for i, a in enumerate(kept)]), rhsv)
Ku = [mp.fdot(row, uc) for row in Ktt]
f0 = sum(uc) - sum(c)
fint = sum(v * mp.sqrt(mp.pi / a) / 2 for v, a in zip(uc, tail)) - sum(v * mp.sqrt(mp.pi / a) / 2 for v, a in zip(c, kept))
fkin = mp.fdot(uc, Ku) - mp.fdot(c, rhsv)
dual = h * (sum(Ku) - sum(v * sum(row) for v, row in zip(c, Kkt)))
assert abs(dual / (4 * mp.pi * fint) - 1) < 1e-3
model = [float(fkin / mp.pi), float(-2 * f0), float(-4 * fint)]
print(f"model beta=2: f(0) {float(f0):.5f}, int f {float(fint):.5f}, (1/2)|grad f|^2 {float(fkin):.5f}")
print(f"  duality: 4 pi int f {float(4*mp.pi*fint):.5f}, gradient pairing {float(dual):.5f}")

# variational hydrogen, alpha = 2^-7 ... 2^m
al = [two**k for k in range(-7, 41)]
S = [[ovl(a, b) for b in al] for a in al]
A = [[kin(a, b) - 2 * mp.pi / (a + b) + ovl(a, b) / 2 for b in al] for a in al]
W = [[2 * mp.pi * mp.sqrt(mp.pi / (a + b)) for b in al] for a in al]
Lc = chol(A)
def hydrogen(m):
    n = m + 8; v = [mp.mpf(1)] * n
    form = lambda X, v: mp.fdot(v, [mp.fdot(X[i][:n], v) for i in range(n)])
    for _ in range(8):
        v = solve(Lc, [mp.fdot(S[i][:n], v) for i in range(n)])
        nv = mp.sqrt(form(S, v)); v = [k / nv for k in v]
    return [form(A, v), sum(v)**2 * mp.pi - 1, form(W, v) / 2 - 1]
H = {m: hydrogen(m) for m in (8, 12, 16, 20, 23, 24, 40)}
print("beta=2, alpha_min=2^-7 bohr^-2: m (alpha_max=2^m), n, a/bohr, dE/Eh, rel direct, rel HSF")
for m in (8, 12, 16, 20, 24, 40):
    print(f"  {m} {m+8} {2**(-m/2):.3e} {float(H[m][0]):.4e} {float(H[m][1]):.4e} {float(H[m][2]):.4e}")
    assert abs(H[m][2]) < abs(H[m][1])
assert 0 < H[40][0] < 1e-8 and abs(H[40][2]) < 1e-6
floor = [H[40][0], 0, H[40][2]]
for i, (name, p) in enumerate((("energy (Eh)", 3), ("direct", 1), ("HSF", 2))):
    e23, e24 = H[23][i] - floor[i], H[24][i] - floor[i]
    power = float(mp.log(e23 / e24) / (h / 2)); pref = float(e24 * two**(12 * p))
    assert abs(power - p) < 0.02 and abs(pref / model[i] - 1) < 0.01
    print(f"  {name}: power of a {power:.4f}, prefactor {pref:.5f}, model {model[i]:.5f}")

# energy-optimized even-tempered sets
def ground(par, n):
    a = np.exp(par[0] + par[1] * np.arange(n)); p = a[:, None] + a[None, :]
    N = (2 * a / pi)**0.75; NN = np.outer(N, N); Sm = NN * (pi / p)**1.5
    ev, vec = eigh(3 * np.outer(a, a) / p * Sm - NN * 2 * pi / p, Sm)
    cf = vec[:, 0] * N
    return ev[0], a, cf * np.sign(cf.sum())
print("optimized: n, alpha_min/bohr^-2, beta, alpha_max/bohr^-2, dE/Eh, rel direct, rel HSF")
opt, extra = {}, []
for n in (4, 6, 8, 10, 12):
    fit = minimize(lambda p: np.log(max(ground(p, n)[0] + 0.5, 1e-14)),
                   [np.log(0.07), 0.9 * 2 * pi / np.sqrt(3 * n)], method='Nelder-Mead',
                   options=dict(xatol=1e-5, fatol=1e-5))
    E, a, cf = ground(fit.x, n)
    G = np.exp(-np.outer(r**2, a)); phi = G @ cf; dphi = -2 * r * (G @ (a * cf))
    e = errors(phi, dphi, cf.sum()); opt[n] = e
    assert abs(e[0] - E - 0.5) < 1e-9 and abs(e[2]) < abs(e[1])
    res = -0.5 * (4 * r**2 * (G @ (a**2 * cf)) - 6 * (G @ (a * cf))) - phi / r - E * phi
    assert abs(2 * pi * rho0 * (e[2] - e[1]) + 2 * np.sum(vol * res * (dphi + phi / r))) < 1e-8
    grad2 = np.sum(vol * (dphi + psi)**2)
    assert np.sum(vol * (phi - psi)**2 / r**2) <= 4 * grad2 and grad2 <= 44 / 3 * e[0]
    gb = 44 / 3 * e[0]; bound = (4 * np.sqrt(2 * gb) + 4 * gb) / (2 * pi) / rho0
    assert abs(e[2]) <= bound
    print(f"  {n} {a[0]:.4f} {np.exp(fit.x[1]):.3f} {a[-1]:.1f} {e[0]:.3e} {e[1]:.3e} {e[2]:.3e}")
    extra.append((n, grad2, bound, (1 + e[1]) * rho0, (1 + e[2]) * rho0))
print("n, |grad delta|^2 /bohr^-2, bound on rel HSF error, direct and HSF density /bohr^-3")
for row in extra:
    print(f"  {row[0]} {row[1]:.3e} {row[2]:.3e} {row[3]:.6f} {row[4]:.6f}")
slope = np.log(opt[6][2] / opt[12][2]) / np.log(opt[6][1] / opt[12][1])
assert 1.6 < slope < 2.4
print(f"d ln(HSF error)/d ln(direct error), n=6 to 12: {slope:.3f}")
print(f"n=12: direct {extra[-1][3]/bohr_A**3:.5f}, HSF {extra[-1][4]/bohr_A**3:.5f} Angstrom^-3")
print("verified")
```

Printed output:

```
H 1s contact density = 0.31830989 bohr^-3 = 2.148062 Angstrom^-3
off-centre d = 0.7 bohr: <dV/dr> = 0.8036274, <L^2/r^3> = 0.3104335 a.u.
  HSF 0.07849425, direct 0.07849425 bohr^-3
Hooke omega=1/2: trap 0.4361281, e-e -0.1348540, L^2/r^3 0.0206694 a.u.
  <delta(r1)>: HSF 0.04465963, direct 0.04465963 bohr^-3
scaled 1s zeta=1.01: dE 5.000e-05 Eh, rel direct 0.03030, rel HSF 0.02010
one Gaussian alpha=0.282942 bohr^-2: E -0.424413 Eh
  direct 0.076448, HSF 0.180127 bohr^-3
spike eta=0.1 bohr^-1.5, alpha=1e+02 bohr^-2: dE 2.65e-03 Eh, direct 0.3851, HSF 6.28e-02
spike eta=0.1 bohr^-1.5, alpha=1e+04 bohr^-2: dE 2.92e-04 Eh, direct 0.3859, HSF 6.64e-03
spike eta=0.1 bohr^-1.5, alpha=1e+06 bohr^-2: dE 2.95e-05 Eh, direct 0.3859, HSF 6.67e-04
model beta=2: f(0) 0.28484, int f 0.04978, (1/2)|grad f|^2 0.05823
  duality: 4 pi int f 0.62550, gradient pairing 0.62550
beta=2, alpha_min=2^-7 bohr^-2: m (alpha_max=2^m), n, a/bohr, dE/Eh, rel direct, rel HSF
  8 16 6.250e-02 4.4603e-06 -3.5532e-02 -8.1852e-04
  12 20 1.562e-02 7.2286e-08 -8.8953e-03 -4.9451e-05
  16 24 3.906e-03 2.9491e-09 -2.2248e-03 -3.0509e-06
  20 28 9.766e-04 1.8628e-09 -5.5625e-04 -1.8694e-07
  24 32 2.441e-04 1.8458e-09 -1.3906e-04 -8.6560e-09
  40 48 9.537e-07 1.8455e-09 -5.3774e-07 3.2138e-09
  energy (Eh): power of a 3.0038, prefactor 0.01852, model 0.01854
  direct: power of a 1.0007, prefactor -0.56958, model -0.56968
  HSF: power of a 2.0019, prefactor -0.19914, model -0.19910
optimized: n, alpha_min/bohr^-2, beta, alpha_max/bohr^-2, dE/Eh, rel direct, rel HSF
  4 0.1348 4.074 9.1 1.248e-03 -1.966e-01 -2.594e-02
  6 0.1042 3.258 38.2 1.595e-04 -9.796e-02 -6.255e-03
  8 0.0865 2.844 130.1 2.571e-05 -5.304e-02 -1.798e-03
  10 0.0748 2.589 390.8 4.888e-06 -3.038e-02 -5.826e-04
  12 0.0663 2.413 1073.0 1.061e-06 -1.817e-02 -2.066e-04
n, |grad delta|^2 /bohr^-2, bound on rel HSF error, direct and HSF density /bohr^-3
  4 2.292e-03 4.193e-01 0.255740 0.310054
  6 2.799e-04 1.415e-01 0.287129 0.316319
  8 4.419e-05 5.567e-02 0.301427 0.317737
  10 8.339e-06 2.409e-02 0.308638 0.318124
  12 1.816e-06 1.119e-02 0.312527 0.318244
d ln(HSF error)/d ln(direct error), n=6 to 12: 2.024
n=12: direct 2.10903, HSF 2.14762 Angstrom^-3
verified
```
